Concentration step of an implanted profile at a layer interface

RESULT

Ions move forward through layer 1, cross a plane interface at depth d and continue in layer 2. They slow continuously and stop when their energy reaches a cut-off E_c. The stopped concentration on side i of the interface is

N_i = S_i(E_c) φ(d, E_c), i = 1, 2,

and therefore

N₂/N₁ = S₂(E_c)/S₁(E_c).

Here S_i(E) is the energy loss per unit depth in layer i and φ is the spectral fluence. For boron crossing from SiO₂ into Si, layer 1 is the oxide and layer 2 the silicon.

CONVENTIONS AND COMMON PREMISES

Depth x is measured from the surface along the inward normal, and layer 1 occupies 0 < x < d. All ions travel in one direction, whose cosine μ with the normal satisfies 0 < μ ≤ 1. Along this direction an ion of energy E loses energy at the rate

dE/dx = −S_i(E), S_i(E) > 0.

S_i is the loss per unit path length divided by μ, and it is a continuous function of E for E ≥ E_c.

The spectral fluence φ(x, E) is defined so that φ(x, E) dE is the number of ions, per unit area of the plane at depth x and summed over the whole implant, that cross this plane with energy between E and E + dE. Its unit is 1/(area × energy). The product Sφ has the unit 1/(area × depth), which is that of a concentration.

The cut-off E_c is the same in both layers. An ion that reaches E_c stays at the depth where it does so. The interface neither reflects ions nor changes their energy or direction. N₁ and N₂ are the limits of the stopped concentration N(x) as x approaches d from layer 1 and from layer 2. The fluence φ(d, E_c), understood as the limit E → E_c from above, is positive, so that the ratio is defined.

FIRST DERIVATION: BALANCE IN DEPTH AND ENERGY

Take a thin slab between x and x + dx inside layer i, and an energy window between E and E + dE above the cut-off.

While crossing the slab, an ion near energy E loses S_i(E) dx. The ions that fall below the level E inside the slab are those that entered it with energies between E and E + S_i(E) dx. To first order in dx their number per unit area is S_i(E) φ(x, E) dx.

The window gains the ions that fall through its upper edge and loses those that fall through its lower edge:

[φ(x + dx, E) − φ(x, E)] dE = [S_i(E + dE) φ(x, E + dE) − S_i(E) φ(x, E)] dx.

Division by dx dE gives the transport equation

∂φ/∂x = ∂(S_i φ)/∂E, E > E_c.

The number of ions still moving at depth x, per unit area, is

M(x) = ∫ φ(x, E) dE, from E_c to ∞.

Every ion missing from M has stopped, so N(x) = −dM/dx. Differentiating under the integral and inserting the transport equation gives

N(x) = −∫ ∂(S_i φ)/∂E dE = S_i(E_c) φ(x, E_c) − lim S_i(E) φ(x, E) for E → ∞.

The spectrum falls off so that the last limit is zero. Hence

N(x) = S_i(E_c) φ(x, E_c)

inside each layer.

Now let x approach d from both sides. Each ion that arrives at the interface with E > E_c leaves it with the same energy, so φ(d⁻, E) = φ(d⁺, E) for every E > E_c. Since φ is continuous down to the cut-off on both sides, the equality extends to E = E_c. The two concentrations are therefore

N₁ = S₁(E_c) φ(d, E_c) and N₂ = S₂(E_c) φ(d, E_c).

Their quotient is S₂(E_c)/S₁(E_c), as stated.

SECOND DERIVATION: WHERE EACH ION STOPS

This route follows single ions from the surface and counts their end points. Let f(E₀) dE₀ be the number of ions per unit area that enter the surface with energy between E₀ and E₀ + dE₀. Define the residual range in layer i,

R_i(E) = ∫ dE′/S_i(E′), from E_c to E.

It satisfies R_i(E_c) = 0 and dR_i/dE = 1/S_i(E) > 0. An ion that slows from E_a to E_b within layer i advances by the depth R_i(E_a) − R_i(E_b).

Let E* be the entry energy for which an ion stops just at the interface: R₁(E*) = d.

Ions with E₀ < E* stop in layer 1, at x = R₁(E₀). Since x increases with E₀, the count N(x) dx = f(E₀) dE₀ gives

N(x) = f(E₀)/(dx/dE₀) = f(E₀) S₁(E₀).

As E₀ approaches E* from below, x approaches d, and

N₁ = f(E*) S₁(E*).

Ions with E₀ > E* reach the interface with an energy E_d fixed by

R₁(E_d) = R₁(E₀) − d.

Differentiation with respect to E₀ gives

dE_d/dE₀ = S₁(E_d)/S₁(E₀).

In layer 2 these ions advance by R₂(E_d), so they stop at x = d + R₂(E_d). The chain rule gives

dx/dE₀ = [1/S₂(E_d)] [S₁(E_d)/S₁(E₀)],

and the count of end points becomes

N(x) = f(E₀) S₁(E₀) S₂(E_d)/S₁(E_d).

As E₀ approaches E* from above, E_d approaches E_c and x approaches d. Therefore

N₂ = f(E*) S₁(E*) S₂(E_c)/S₁(E_c) = N₁ S₂(E_c)/S₁(E_c),

which is the stated ratio.

The absolute values agree with the product form as well. Conservation of the number of ions between surface and interface requires φ(d, E_d) dE_d = f(E₀) dE₀, so φ(d, E_c) = f(E*) S₁(E*)/S₁(E_c). Multiplication by S₁(E_c) or S₂(E_c) returns N₁ or N₂.

WHAT EACH ROUTE ASSUMES

Both routes use the common premises: one forward direction, continuous loss at a rate fixed by energy and layer, one cut-off energy, an interface that leaves the ions unchanged, and no motion after stopping.

The balance route also assumes that φ and S_iφ are differentiable inside each layer, that φ is continuous up to the interface and down to E_c, and that φ falls off at high energy so that M can be differentiated under the integral and S_iφ vanishes in the limit. It applies the slowing law in a neighbourhood of the interface. It places no condition on how the spectrum was formed before the ions entered that neighbourhood.

The end-point route assumes that the slowing law holds from the surface to the stopping point, so that the entry energy fixes the final depth. It also assumes that E* exists and that f is continuous near E*, with f(E*) > 0. It needs no derivative of the spectrum. The starting plane may be moved from the surface to any plane inside layer 1: f is then the spectral fluence at that plane, and d is the distance from it to the interface.

TWO CONSEQUENCES

Fraction per target atom. Let n_i be the density of target atoms in layer i and ε_i(E) the energy loss per unit path length divided by n_i. Then S_i = n_i ε_i/μ. For the stopped ions per target atom, c_i = N_i/n_i, the result becomes

c₂/c₁ = ε₂(E_c)/ε₁(E_c).

If the two cross sections are equal at the cut-off, c is continuous and N changes by the factor n₂/n₁.

Proportional stopping. Let S₂(E) = r S₁(E) for all E ≥ E_c, with constant r. Then R₂ = R₁/r, and an ion that stops in layer 2 at x would stop at y = d + r(x − d) if layer 1 continued without end. With N_h(y) as the profile in that continued layer, N(x) dx = N_h(y) dy gives

N(x) = r N_h(d + r(x − d)), x > d.

The profile beyond the interface is multiplied by r in height and by 1/r in depth, which conserves the number of ions. At x = d this reduces to the step r.

NUMERICAL MODEL OF A BORON PROFILE ACROSS SiO₂/Si

The oxide thickness is d = 10 nm and the dose is Q = 10¹⁴ cm⁻². The stopping law is an assumed linear one,

S_i(E) = A_i + B_i E,

with these assumed parameters:

Oxide: A₁ = 200 eV/nm, B₁ = 0.010 nm⁻¹.
Silicon: A₂ = 150 eV/nm, B₂ = 0.012 nm⁻¹.

The cut-off E_c = 50 eV is assumed too, as is the entry spectrum

f(E₀) = Q (E₀ − E_c)/T² × exp[−(E₀ − E_c)/T], E₀ ≥ E_c,

with T = 2000 eV. Its integral over E₀ is Q. The values below are results of this model.

Integration of 1/S_i gives

R_i(E) = (1/B_i) ln[S_i(E)/S_i(E_c)].

The condition R₁(E*) = d then yields

E* = [S₁(E_c) exp(B₁d) − A₁]/B₁ = 2160 eV.

At the cut-off, S₁ = 200 eV/nm and S₂ = 151 eV/nm. The concentrations at the interface are

N₁ = f(E*) S₁(E*) = 4.07 × 10¹⁹ cm⁻³,
N₂ = N₁ S₂(E_c)/S₁(E_c) = 3.06 × 10¹⁹ cm⁻³,

so that N₂/N₁ = 0.751. The concentration drops on entering the silicon of the model. The stopping ratio taken at the entry energy E* instead of the cut-off would be 0.794, which is not the step.

Away from the interface, the end-point formulas give the profile. In the oxide,

N(x) = f(E₀) S₁(E_c) exp(B₁x), E₀ = [S₁(E_c) exp(B₁x) − A₁]/B₁.

In the silicon, with z = x − d,

E_d = [S₂(E_c) exp(B₂z) − A₂]/B₂,
E₀ = [S₁(E_d) exp(B₁d) − A₁]/B₁,
N(x) = f(E₀) exp(B₁d) S₂(E_c) exp(B₂z).

At x = d/2 the concentration is 3.24 × 10¹⁹ cm⁻³, and at x = 2d it is 2.62 × 10¹⁹ cm⁻³.

The ions retained in the oxide are those with E₀ < E*. With y* = (E* − E_c)/T, integration of f gives their share of the dose:

1 − (1 + y*) exp(−y*) = 28.4 %.

The remaining 71.6 % stops in the silicon. Integrating N(x) over both layers, with the step included, returns the full dose Q.